GGA matrix elements: the assumption that n and ∇n fix the energy density

The spin-polarised GGA matrix follows from the chain rule once the energy density at a point is taken to be a function of the spin densities and their gradients at that point. This page finds the step that uses this assumption, drops it by admitting the kinetic energy density, and derives the extra term. The coefficient of that term is then derived for a short-range exchange model and evaluated for H₂ in the minimal STO-3G basis.

1. Conventions

Formulas are in atomic units, with lengths in bohr and energies in hartree. Numerical energies are converted to meV. Integrals run over all space. The basis functions φ_μ are real, atom-centred sums of Gaussians and do not depend on the density matrices.

The spins are labelled a and b. The density matrices Pᵃ and Pᵇ are real, symmetric and positive semidefinite, and

  n_a = Σ_μν Pᵃ_μν φ_μ φ_ν,
  σ_aa = ∇n_a·∇n_a,  σ_ab = ∇n_a·∇n_b,  σ_bb = ∇n_b·∇n_b.   (1)

Both indices run over the whole basis. By Vᵃ_μν = ∂E/∂Pᵃ_μν we mean the symmetric matrix for which δE = Σ_μν Vᵃ_μν δPᵃ_μν under a small symmetric change δPᵃ. Changing Pᵃ_12 and Pᵃ_21 together by ε therefore changes E by 2εVᵃ_12. Formulas for spin b follow by exchanging the labels.

We take n_a > 0 wherever we divide by it. Energy densities are assumed continuously differentiable, with integrals that may be differentiated under the integral sign.

2. Where the assumption enters

The GGA assumption is that the exchange-correlation energy has the form

  E = ∫ f(n_a, n_b, σ_aa, σ_ab, σ_bb) d³r.   (2)

Of the five arguments, n_b and σ_bb do not depend on Pᵃ. For the other three, (1) gives

  ∂n_a/∂Pᵃ_μν = φ_μ φ_ν,
  ∂σ_aa/∂Pᵃ_μν = 2 ∇n_a·∇(φ_μ φ_ν),
  ∂σ_ab/∂Pᵃ_μν = ∇n_b·∇(φ_μ φ_ν).

The chain rule then yields

  Vᵃ_μν = ∫ [ (∂f/∂n_a) φ_μ φ_ν + ( 2 (∂f/∂σ_aa) ∇n_a + (∂f/∂σ_ab) ∇n_b )·∇(φ_μ φ_ν) ] d³r.   (3)

No integration by parts was made, and first derivatives of f and of the basis suffice to evaluate (3).

For a closed shell, n_a = n_b = n/2. With σ = |∇n|² = σ_aa + 2σ_ab + σ_bb, each of the three gradient invariants equals σ/4. Take f symmetric under exchange of the spins and define f_c(n, σ) = f(n/2, n/2, σ/4, σ/4, σ/4). Then ∂f_c/∂n = ∂f/∂n_a and 4 ∂f_c/∂σ = 2 ∂f/∂σ_aa + ∂f/∂σ_ab, so that

  V_μν = ∫ [ (∂f_c/∂n) φ_μ φ_ν + 2 (∂f_c/∂σ) ∇n·∇(φ_μ φ_ν) ] d³r.   (4)

The assumption is used at one step: it ends the chain rule after three terms. As a result, a pair of basis functions enters (3) and (4) through the product φ_μ φ_ν and the gradient of that product. The combination ∇φ_μ·∇φ_ν does not appear.

3. Dropping the assumption

We now let the energy density depend also on the kinetic energy density of each spin,

  τ_a = ½ Σ_μν Pᵃ_μν ∇φ_μ·∇φ_ν.

A correction needs a definite GGA to be measured from. To choose one, we replace τ_a by the variable

  D_a = τ_a − σ_aa/(8n_a).   (5)

Write Pᵃ in terms of orthonormal orbitals ψ_i with occupations x_i ≥ 0. Then n_a = Σ x_i ψ_i², ∇n_a = 2 Σ x_i ψ_i ∇ψ_i and τ_a = ½ Σ x_i |∇ψ_i|². Lagrange's identity, applied to each Cartesian component, gives

  n_a D_a = ½ Σ_(i<j) x_i x_j |ψ_i ∇ψ_j − ψ_j ∇ψ_i|².   (6)

Hence D_a ≥ 0, and D_a vanishes throughout space when a single orbital of spin a is occupied.

Let the enlarged energy density be F(n_a, n_b, σ_aa, σ_ab, σ_bb, D_a, D_b). We define the reference GGA f as F taken at D_a = D_b = 0. With this convention F and f give the same energy for every state with one orbital per spin.

The chain rule now has a fourth term. Differentiating (5) gives

  ∂D_a/∂Pᵃ_μν = ½ ∇φ_μ·∇φ_ν − ∇n_a·∇(φ_μ φ_ν)/(4n_a) + σ_aa φ_μ φ_ν/(8n_a²).

The three pieces form a single scalar product:

  ∂D_a/∂Pᵃ_μν = ½ t_μ·t_ν,  with t_μ = ∇φ_μ − φ_μ ∇n_a/(2n_a).   (7)

The full matrix is therefore (3), with F in place of f and its derivatives taken at fixed D_a and D_b, plus the integral of ½ (∂F/∂D_a) t_μ·t_ν. At a state with D_a = D_b = 0 the first part is the GGA matrix of f. The correction at such a state is

  ΔVᵃ_μν = ½ ∫ h_a t_μ·t_ν d³r,  with h_a = ∂F/∂D_a at D_a = D_b = 0.   (8)

Three consequences follow from (8). First, the correction, like (3), is built from first derivatives of the energy density and of the basis. Second, if h_a ≥ 0, the matrix ΔVᵃ is positive semidefinite, because its quadratic form is the integral of h_a times a square. Third, ΔVᵃ has no element that involves the occupied orbital ψ. For n_a = ψ² we have ∇n_a/(2n_a) = ∇ψ/ψ, so the vector t formed from ψ is zero. The correction thus acts within the unoccupied orbitals.

4. The coefficient for short-range exchange

To obtain h_a we take as our model the exchange energy for the interaction w(s) = erfc(ωs)/s, where s is the distance between two electrons and 1/ω is the range. The contribution of spin a is

  E_xᵃ = −½ ∬ γ_a(r, r′)² w(|r − r′|) d³r d³r′,
  γ_a(r, r′) = Σ_μν Pᵃ_μν φ_μ(r) φ_ν(r′).   (9)

We use (9) as the definition of the model for fractional occupations too. The model contains no correlation, and the two spins add.

Place the two electrons at r + se/2 and r − se/2, where e is a unit vector. Since Pᵃ is symmetric, γ_a is even in s. Taylor expansion of the two basis functions gives

  γ_a = n_a + (s²/8) Σ_μν Pᵃ_μν [ φ_μ (e·∇)²φ_ν + φ_ν (e·∇)²φ_μ − 2 (e·∇φ_μ)(e·∇φ_ν) ] + O(s⁴).

Averaging over the direction e turns (e·∇)² into ∇²/3 and the last product into ∇φ_μ·∇φ_ν/3. From (1), the sum of Pᵃ_μν (φ_μ ∇²φ_ν + φ_ν ∇²φ_μ) is ∇²n_a − 4τ_a. The last term in the bracket supplies another −4τ_a. Squaring, we find the directional average

  ⟨γ_a²⟩ = n_a² + (s²/12) n_a (∇²n_a − 8τ_a) + O(s⁴).   (10)

The integral over the separation requires two moments of the interaction:

  M₀ = 4π ∫₀^∞ s² w ds = π/ω²,
  M₂ = 4π ∫₀^∞ s⁴ w ds = 3π/(4ω⁴).   (11)

Each further factor s² brings a further factor 1/ω², so the remainder of (10) contributes at order ω⁻⁶. Because the basis decays, ∫ n_a ∇²n_a d³r = −∫ σ_aa d³r. Through order ω⁻⁴ the energy density of spin a is then

  F_a = −π n_a²/(2ω²) + π (σ_aa + 8 n_a τ_a)/(32ω⁴).

Substituting 8 n_a τ_a = σ_aa + 8 n_a D_a separates it into a GGA and a remainder:

  F_a = −π n_a²/(2ω²) + π σ_aa/(16ω⁴) + π n_a D_a/(4ω⁴).   (12)

The first two terms, summed over the spins, are f. The third is the first term in the expansion that lies outside the form (2), and it has the same order in 1/ω as the gradient term. It gives h_a = π n_a/(4ω⁴), which is positive. The product n_a D_a = n_a τ_a − σ_aa/8 remains defined when a spin density is zero.

For this f we have ∂f/∂n_a = −π n_a/ω², ∂f/∂σ_aa = π/(16ω⁴) and ∂f/∂σ_ab = 0. Introduce the two bilinear forms

  L(ρ, ρ′) = ∫ ρ ρ′ d³r,  Q(ρ, ρ′) = ∫ ∇ρ·∇ρ′ d³r.

The GGA matrix (3) becomes a local term plus a gradient term,

  Vᵃ_μν = −(π/ω²) L(n_a, φ_μ φ_ν) + (π/(8ω⁴)) Q(n_a, φ_μ φ_ν).   (13)

For n_a = ψ² the correction (8) becomes

  ΔVᵃ_μν = (π/(8ω⁴)) ∫ (ψ ∇φ_μ − φ_μ ∇ψ)·(ψ ∇φ_ν − φ_ν ∇ψ) d³r.   (14)

5. H₂ in a minimal basis

Put one normalised s function on each nucleus, φ₁ and φ₂, a distance R apart and with overlap S. The combinations

  g = (φ₁ + φ₂)/√(2(1 + S)),  u = (φ₁ − φ₂)/√(2(1 − S))

are orthonormal. Under inversion through the bond midpoint g is even and u is odd. We take the closed shell n_a = n_b = g² and omit the spin label on V. The density is even, so the Kohn–Sham matrix has no element between g and u, with or without the correction. Symmetry therefore makes g and u the self-consistent orbitals.

The bond midpoint shows directly that (12) is not of the form (2). There u = 0 and ∇g = 0. Adding an occupation x_u of the orbital u to spin a leaves n_a and ∇n_a unchanged at that point, while τ_a rises by ½ x_u |∇u|². Any function f of the form (2) keeps its value at the midpoint, whereas F_a changes.

Writing gg, uu and gu for the products of orbitals, we obtain from (13) and (14)

  V_gg = −(π/ω²) L(gg, gg) + (π/(8ω⁴)) Q(gg, gg),
  V_uu = −(π/ω²) L(gg, uu) + (π/(8ω⁴)) Q(gg, uu),   (15)

  ΔV_gg = ΔV_gu = 0,
  ΔV_uu = Δ = πW/(8ω⁴),  with W = ∫ |g ∇u − u ∇g|² d³r.   (16)

The whole correction is thus the single positive number Δ. The identity |g ∇u − u ∇g|² = |∇(gu)|² − ∇(g²)·∇(u²) expresses W through the form Q:

  W = Q(gu, gu) − Q(gg, uu).   (17)

To return to the atomic basis, invert the definitions of g and u. Any matrix that is diagonal in g and u has

  V_11 = V_22 = ½ [ (1 + S) V_gg + (1 − S) V_uu ],
  V_12 = ½ [ (1 + S) V_gg − (1 − S) V_uu ].   (18)

In particular ΔV_11 = ΔV_22 = ½ (1 − S) Δ and ΔV_12 = −½ (1 − S) Δ.

6. The integrals in STO-3G

Each basis function is a contraction of three normalised Gaussians about its nucleus,

  φ(r) = Σ_i c_i (2α_i/π)^(3/4) exp(−α_i r²).

The basis is defined by the following given numbers. The exponents α_i are ζ² times 2.22766, 0.405771 and 0.109818, with ζ = 1.24 bohr⁻¹. The coefficients c_i are 0.154329, 0.535328 and 0.444635, rescaled by a common factor to unit norm. We assume a bond length R = 1.4 bohr, which gives S = 0.6593.

Set A = φ₁², B = φ₂² and X = φ₁φ₂. Then

  gg = (A + B + 2X)/(2(1 + S)),
  uu = (A + B − 2X)/(2(1 − S)),
  gu = (A − B)/(2√(1 − S²)).

Inversion exchanges A and B and leaves X unchanged. For any symmetric bilinear form Φ that is invariant under inversion, such as L or Q, four atomic integrals therefore suffice:

  Φ(gg, gg) = [ Φ(A,A) + Φ(A,B) + 4Φ(A,X) + 2Φ(X,X) ] / (2(1 + S)²),
  Φ(uu, uu) = [ Φ(A,A) + Φ(A,B) − 4Φ(A,X) + 2Φ(X,X) ] / (2(1 − S)²),
  Φ(gg, uu) = [ Φ(A,A) + Φ(A,B) − 2Φ(X,X) ] / (2(1 − S²)),
  Φ(gu, gu) = [ Φ(A,A) − Φ(A,B) ] / (2(1 − S²)).   (19)

By the Gaussian product theorem, each of A, B and X is a sum of nine unit-charge Gaussians (p/π)^(3/2) exp(−p |r − r_p|²). For primitives i and j on nuclei at R_μ and R_ν, the exponent, centre and weight are

  p = α_i + α_j,
  r_p = (α_i R_μ + α_j R_ν)/p,
  q = c_i c_j (2√(α_i α_j)/p)^(3/2) exp(−α_i α_j |R_μ − R_ν|²/p).

The nine weights of X add up to S. Take two unit-charge Gaussians with exponents p and p′ and centres a distance d apart, and put λ = pp′/(p + p′). Their overlap is a Gaussian in d. Integration by parts shows that Q is minus the Laplacian of this overlap with respect to the displacement of the centres. Thus

  L = (λ/π)^(3/2) exp(−λd²),
  Q = (6λ − 4λ²d²) (λ/π)^(3/2) exp(−λd²).   (20)

Summing (20) with the weights q and inserting the sums in (19) gives these values.

  Arguments | L (bohr⁻³) | Q (bohr⁻⁵)
  gg, gg | 0.04590 | 0.1736
  uu, uu | 0.07771 | 0.6914
  gg, uu | 0.04884 | 0.2658
  gu, gu | 0.04884 | 0.3666

The last two values of L coincide because both are ∫ g²u² d³r. The last two values of Q differ, and by (17) their difference is W = 0.101 bohr⁻⁵.

7. Size of the correction

We assume ω = 4 bohr⁻¹. All energies below belong to the short-range exchange model at the assumed R and ω. Equations (15), (16) and (18) give the following matrix elements in meV.

  Element | Local term | Gradient term | GGA total | Correction
  gg | -245.22 | 7.24 | -237.98 | 0
  uu | -260.97 | 11.10 | -249.87 | 4.20
  11 | -247.90 | 7.90 | -240.00 | 0.72
  12 | -159.00 | 4.12 | -154.88 | -0.72

Two ratios measure the correction. Compared with the gradient term that the GGA keeps in V_uu, it is

  Δ / [ (π/(8ω⁴)) Q(gg, uu) ] = W/Q(gg, uu) = 0.379.   (21)

The range parameter cancels, so this ratio is fixed by the basis and the bond length. Shortening the range of the interaction does not reduce the correction relative to the gradient term.

Compared with the whole GGA element, where that element is negative, it is

  Δ/|V_uu| = W / [ 8ω² L(gg, uu) − Q(gg, uu) ].   (22)

This ratio is 1.68 % at the assumed ω and falls as ω⁻² at large ω.

8. Comparison with the unexpanded exchange energy

The terms beyond (12) can be summed in this basis. Define a third bilinear form,

  C(ρ, ρ′) = ∬ ρ(r) w(|r − r′|) ρ′(r′) d³r d³r′.

Expanding ρ′(r′) about r, averaging over directions and using (11) gives

  C = M₀ L − (M₂/6) Q + O(ω⁻⁶) = (π/ω²) L − (π/(8ω⁴)) Q + O(ω⁻⁶).   (23)

For one occupied orbital, γ_a(r, r′)² = n_a(r) n_a(r′), so (9) has the same value as the density functional −½ C(n_a, n_a). By (23), this functional expands to the two GGA terms of (12). Its derivative with respect to the occupation of u is −C(gg, uu), and the expansion of that derivative is V_uu in (15).

Differentiating (9) itself at γ_a = g(r) g(r′) gives −C(gu, gu) instead. The two derivatives differ by

  Δ_full = C(gg, uu) − C(gu, gu).   (24)

When (23) is inserted in (24), the L terms cancel and the Q terms give πW/(8ω⁴) by (17). This reproduces (16) without using τ_a, and it identifies Δ as the leading term of Δ_full.

To evaluate (24), write w = 1/s − erf(ωs)/s. The second part is the potential of a unit-charge Gaussian with exponent ω², and inverse exponents add under convolution. For the two Gaussians of (20) this gives

  C = [ erf(√λ d) − erf(√λ′ d) ]/d,  with λ′ = λ/(1 + λ/ω²),   (25)

with the limit 2(√λ − √λ′)/√π at d = 0. The reduction (19) applies to C as well.

As a function of 1/ω², (25) is analytic for |1/ω²| < 1/λ. No λ exceeds the largest exponent α₁, so the series in 1/ω² converges for ω > √α₁ = 1.85 bohr⁻¹. The three assumed values of ω below satisfy this condition.

  ω (bohr⁻¹) | V_uu (meV) | Δ (meV) | Δ over magnitude of V_uu (%) | Δ_full (meV) | Δ_full/Δ
  2 | -866.3 | 67.3 | 7.76 | 55.2 | 0.821
  4 | -249.9 | 4.20 | 1.68 | 3.99 | 0.949
  8 | -64.5 | 0.263 | 0.407 | 0.259 | 0.987

In all three rows Δ is larger than Δ_full, and their ratio moves towards 1 as ω grows. At ω = 4 bohr⁻¹ the higher orders together remove 5.1 % of the first correction.

9. What the correction changes

Give spin a the occupations x_g and x_u in the orbitals g and u. By (6), n_a D_a = ½ x_g x_u |g ∇u − u ∇g|². The last term of (12) then integrates to

  ΔEᵃ = x_g x_u Δ.   (26)

Its derivatives with respect to the occupations are ΔVᵃ_gg = x_u Δ and ΔVᵃ_uu = x_g Δ.

For the closed shell, x_g = 1 and x_u = 0 in each spin, and we recover (16). The total energy, the density and the occupied orbital energy keep their GGA values. The unoccupied orbital energy rises by Δ, so the difference ε_u − ε_g increases by 4.20 meV at ω = 4 bohr⁻¹. Two functionals that agree on the energy of every state with one orbital per spin can therefore have different matrices at such a state.

For the triplet with both electrons in spin a, x_g = x_u = 1 and spin b is empty. Both orbital energies of spin a rise by Δ, and so does the total energy. The GGA part of the triplet exchange energy is

  −(π/(2ω²)) L(n_a, n_a) + (π/(16ω⁴)) Q(n_a, n_a),  with n_a = gg + uu,

which equals -562.0 meV at the same ω. The correction is 0.748 % of its magnitude. Since the closed-shell energy is unchanged, the triplet energy measured from the closed shell increases by Δ.